# Frank's Rule and the Driving Force for Unfaulting End-of-Range Loops: a program that tests the result

```python
# RESULT UNDER TEST
# a/3[111] + a/6[11-2] -> a/2[110] is neutral in squared Burgers vectors, and
# stays neutral in the elastic energy of a planar circular loop if all loops
# have the same core half-width. A bare Frank loop turned into a perfect loop
# then costs one Shockley loop energy, less the energy of the removed fault:
#   dE(R) = Ms bS^2 R [ln(4R/zeta) - 2] - pi gamma R^2
# R: loop radius, zeta: core half-width, gamma: fault energy per area,
# Ms = mu(2-nu)/(4(1-nu)) shear loop, Mp = mu/(2(1-nu)) prismatic loop.
# The barriers treat the two Shockley partials as one dislocation on one plane;
# keeping the partials on their own planes gives higher barriers.
# Lengths in nm, energies in eV; silicon parameters are rough typical values.
import numpy as np
import sympy as sp
from fractions import Fraction
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import j1, hyp2f1

GPA = 1e9 * 1e-27 / const.e        # eV/nm^3 per GPa
MJM2 = 1e-3 * 1e-18 / const.e      # eV/nm^2 per mJ/m^2

# ---------- Burgers vectors in units of a/6 ----------
frank = np.array([2, 2, 2])
shockley = np.array([1, 1, -2])
perfect = np.array([3, 3, 0])
first = np.array([2, -1, -1])
second = np.array([-1, 2, -1])


def square(v):
    return Fraction(int(v @ v), 36)


assert np.array_equal(frank + shockley, perfect)
assert square(frank) + square(shockley) == square(perfect)
assert np.array_equal(first + second, shockley)


# ---------- stacking of (111) layers, positions in a/6 ----------
def is_lattice(v):
    return bool(np.all(v % 3 == 0) and (v // 3).sum() % 2 == 0)


def hexagonal_layers(layers):
    return [i for i in range(1, len(layers) - 1)
            if is_lattice(layers[i + 1] - layers[i - 1] - 2 * frank)]


def has_atop_contact(layers):
    return any(is_lattice(layers[i + 1] - layers[i] - frank)
               for i in range(len(layers) - 1))


def shear(layers, start, vector):
    return [p + vector if i >= start else p for i, p in enumerate(layers)]


cut = 4
lower = [k * perfect for k in range(cut)]
upper = [k * perfect + frank for k in range(cut, 2 * cut)]
extrinsic = lower + [cut * perfect + shockley] + upper
after_one = shear(extrinsic, cut, first)
after_two = shear(after_one, cut + 1, second)
hex_ext, hex_one, hex_two = map(hexagonal_layers,
                                (extrinsic, after_one, after_two))
assert len(hex_ext) == 2 and hex_ext[1] - hex_ext[0] == 2   # extrinsic
assert len(hex_one) == 2 and hex_one[1] - hex_one[0] == 1   # intrinsic
assert hex_two == []
assert all(is_lattice(p) for p in after_two)
assert not any(map(has_atop_contact, (extrinsic, after_one, after_two)))
assert has_atop_contact(shear(extrinsic, cut, shockley))
assert has_atop_contact(shear(extrinsic, cut + 1, shockley))

# ---------- half-space fields behind the elastic kernel ----------
x, z, k, nu_s, jump = sp.symbols('x z k nu jump', positive=True)
amp = jump / (4 * (1 - nu_s))
decay = sp.exp(-k * z)
opening = (amp * (-(1 - 2 * nu_s) + k * z) * decay * sp.sin(k * x),
           amp * (2 * (1 - nu_s) + k * z) * decay * sp.cos(k * x))
sliding = (amp * (2 * (1 - nu_s) - k * z) * decay * sp.cos(k * x),
           amp * ((1 - 2 * nu_s) + k * z) * decay * sp.sin(k * x))
for mode, (ux, uz) in (('opening', opening), ('sliding', sliding)):
    div = sp.diff(ux, x) + sp.diff(uz, z)
    for u, s in ((ux, x), (uz, z)):
        navier = (sp.diff(div, s) / (1 - 2 * nu_s)
                  + sp.diff(u, x, 2) + sp.diff(u, z, 2))
        assert sp.simplify(navier) == 0
    # tractions on z = 0 in units of the shear modulus
    normal = (2 * sp.diff(uz, z) + 2 * nu_s / (1 - 2 * nu_s) * div).subs(z, 0)
    tangential = (sp.diff(ux, z) + sp.diff(uz, x)).subs(z, 0)
    expected = -k * jump / (2 * (1 - nu_s)) * sp.cos(k * x)
    active, silent = ((normal, tangential) if mode == 'opening'
                      else (tangential, normal))
    assert sp.simplify(active - expected) == 0
    assert sp.simplify(silent) == 0

# ---------- silicon, rough typical parameters ----------
a = 0.543
c11, c12, c44 = 166.0, 64.0, 80.0
gamma_mj, zeta, temperature, depth = 60.0, 0.2, 1273.0, 100.0
gamma = gamma_mj * MJM2
mu = (c11 - c12 + 3 * c44) / 5
lam = (c11 + 4 * c12 - 2 * c44) / 5
nu = lam / (2 * (lam + mu))
Mp = mu / (2 * (1 - nu))
Ms = mu * (2 - nu) / (4 * (1 - nu))
bF, bS, bP = (a / 6 * v for v in (frank, shockley, perfect))
bF2, bS2, bP2 = bF @ bF, bS @ bS, bP @ bP


# ---------- energy tensor L of a straight dislocation ----------
def stiffness(C11, C12, C44):
    d = np.eye(3)
    C = (C12 * np.einsum('ij,kl->ijkl', d, d)
         + C44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        C[i, i, i, i] += C11 - C12 - 2 * C44
    return C


normal_111 = np.ones(3) / np.sqrt(3)
e1 = shockley / np.sqrt(6)
e2 = np.cross(normal_111, e1)


def energy_tensor(C, m0, steps=48):
    total = np.zeros((3, 3))
    for phi in np.arange(steps) * np.pi / steps:
        m = np.cos(phi) * m0 + np.sin(phi) * normal_111
        n = -np.sin(phi) * m0 + np.cos(phi) * normal_111
        mm = np.einsum('i,ijkl,l->jk', m, C, m)
        mn = np.einsum('i,ijkl,l->jk', m, C, n)
        nn = np.einsum('i,ijkl,l->jk', n, C, n)
        total += mm - mn @ np.linalg.solve(nn, mn.T)
    return total / steps


angles = np.arange(36) * 2 * np.pi / 36
directions = [np.cos(t) * e1 + np.sin(t) * e2 for t in angles]
C_iso = stiffness(lam + 2 * mu, lam, mu)
C_cub = stiffness(c11, c12, c44)
L_iso = np.array([energy_tensor(C_iso, m) for m in directions])
L_cub = np.array([energy_tensor(C_cub, m) for m in directions])
for m, L in zip(directions, L_iso):
    t = np.cross(m, normal_111)
    kernel = (mu / (1 - nu) * (np.outer(m, m)
                               + np.outer(normal_111, normal_111))
              + mu * np.outer(t, t))
    assert np.allclose(L, kernel, atol=1e-8 * mu)

Ms_cub = 0.5 * e1 @ L_cub.mean(axis=0) @ e1
cross_local = np.array([2 * bF @ L @ bS for L in L_cub])
cross_ratio = cross_local / (2 * Ms_cub * bS2)
assert abs(cross_ratio.mean()) < 1e-8          # whole loop: no cross term
assert cross_ratio.max() > 1e-3 and cross_ratio.min() < -1e-3


# ---------- loop interactions from a double line integral ----------
def line_integral_energy(b1, b2, r1, r2, n=240):
    t = np.arange(n) * 2 * np.pi / n
    ring = np.stack([np.cos(t), np.sin(t), 0 * t], axis=1)
    dl = np.stack([-np.sin(t), np.cos(t), 0 * t], axis=1) * 2 * np.pi / n
    sep = r2 * ring[None] - r1 * ring[:, None]
    dist = np.linalg.norm(sep, axis=2)
    d1, d2 = r1 * dl, r2 * dl
    c1, c2 = np.cross(b1, d1), np.cross(b2, d2)
    lines = np.cross(d1[:, None], d2[None])
    w = -mu / (2 * np.pi) * np.sum(lines @ np.cross(b1, b2) / dist)
    w += mu / (4 * np.pi) * np.sum(np.outer(d1 @ b1, d2 @ b2) / dist)
    p1 = np.einsum('ai,abi->ab', c1, sep)
    p2 = np.einsum('bi,abi->ab', c2, sep)
    w += mu / (4 * np.pi * (1 - nu)) * np.sum(
        (c1 @ c2.T) / dist - p1 * p2 / dist**3)
    return w


r_in, r_out = 0.6, 1.0
bessel_product = (r_in / (2 * r_out**2)
                  * hyp2f1(1.5, 0.5, 2, (r_in / r_out)**2))
ex, ez = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])
for b, M in ((ez, Mp), (ex, Ms)):
    fourier = 2 * np.pi * r_in * r_out * M * bessel_product
    assert abs(line_integral_energy(b, b, r_in, r_out) / fourier - 1) < 1e-6
assert abs(line_integral_energy(ez, ex, r_in, r_out)) < 1e-9 * mu


# ---------- loop energies: quadrature and logarithmic formula ----------
def radial_integral(p):
    count = 2 * int(20 / p / 0.02) + 1
    s = np.linspace(0, 40 / p, count)
    return simpson(j1(s)**2 * np.exp(-p * s), x=s)


def loop_numeric(b, R):
    """Elastic energy from the energy tensor and the full Burgers vector."""
    M = 0.5 * b @ L_iso.mean(axis=0) @ b * GPA
    return np.pi * R * M * radial_integral(2 * zeta / R)


def loop_formula(Mb2, R, core=zeta):
    return Mb2 * R * (np.log(4 * R / core) - 2)


def barrier_radius(Mb2, g, core=zeta):
    return brentq(lambda r: Mb2 * (np.log(4 * r / core) - 1)
                  - 2 * np.pi * g * r, core, 2000)


def crossover(Mb2, g, core=zeta):
    return brentq(lambda r: loop_formula(Mb2, r, core) - np.pi * g * r**2,
                  barrier_radius(Mb2, g, core), 5000)


cost = Ms * GPA * bS2
cost_frank = Mp * GPA * bF2
R0 = crossover(cost, gamma)
r_top = barrier_radius(cost, gamma)
E_top = loop_formula(cost, r_top) - np.pi * gamma * r_top**2


def net_numeric(R):
    return (loop_numeric(bP, R) - loop_numeric(bF, R)
            - np.pi * gamma * R**2)


def path_numeric(r):
    return loop_numeric(bS, r) - np.pi * gamma * r**2


assert abs(net_numeric(R0)) < 1e-3 * np.pi * gamma * R0**2
assert net_numeric(0.9 * R0) > 0 > net_numeric(1.1 * R0)
assert abs(path_numeric(r_top) / E_top - 1) < 2e-3
assert path_numeric(r_top) > max(path_numeric(0.9 * r_top),
                                 path_numeric(1.1 * r_top))

ledger = []
for R in (20.0, 80.0):
    eF, eS = loop_formula(cost_frank, R), loop_formula(cost, R)
    eP = loop_numeric(bP, R)
    assert abs((eF + eS) / eP - 1) < 2e-3
    fault = np.pi * gamma * R**2
    assert abs(net_numeric(R) - (eS - fault)) < 2e-3 * eP
    ledger.append((R, eF, eS, eP, fault, eS - fault))
assert ledger[0][-1] > 0 > ledger[1][-1]

# ---------- sizes of neglected effects ----------
R0_cub = crossover(Ms_cub * GPA * bS2, gamma)
R0_soft = crossover(0.9 * cost, gamma)
R0_core = [crossover(cost, gamma, c) for c in (0.1, 0.4)]
R0_fault = [crossover(cost, g * MJM2) for g in (50.0, 70.0)]
tilt = bP @ normal_111 / np.sqrt(bP2)
assert abs(bP @ normal_111 - bF @ normal_111) < 1e-12


def net_turned(R):
    """Perfect loop turned to (110), circular, same number of atoms."""
    return (loop_formula(Mp * GPA * bP2, R * np.sqrt(tilt))
            - loop_formula(cost_frank, R) - np.pi * gamma * R**2)


R0_turned = brentq(net_turned, 10, 500)
stress = 1.0
gamma_loaded = gamma + stress * GPA * np.sqrt(bS2)
r_loaded = barrier_radius(cost, gamma_loaded)
E_loaded = (loop_formula(cost, r_loaded)
            - np.pi * gamma_loaded * r_loaded**2)
numeric_loaded = (loop_numeric(bS, r_loaded)
                  - np.pi * gamma_loaded * r_loaded**2)
assert abs(numeric_loaded / E_loaded - 1) < 0.05   # log formula, small loop
kT = const.k * temperature / const.e
atoms = np.pi * R0**2 * (bF @ normal_111) / (a**3 / 8)
assert E_top > 100 * kT and E_loaded > 50 * kT

# ---------- output ----------
print("b^2/a^2 Frank, Shockley, perfect:", square(frank),
      square(shockley), square(perfect))
print("b^2/a^2 with two separate Shockleys:",
      square(frank) + square(first) + square(second), "->", square(perfect))
print("b^2/a^2 after first Shockley only:", square(frank + first))
print("hexagonal layers: extrinsic, one shear, two shears:",
      hex_ext, hex_one, hex_two)
print(f"lattice parameter a = {a:.3f} nm")
print(f"C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Voigt shear modulus = {mu:.1f} GPa, Poisson ratio = {nu:.3f}")
print(f"Mp = {Mp:.2f} GPa, Ms = {Ms:.2f} GPa")
print(f"|b| Frank, Shockley, perfect = {bF2**.5:.4f}, {bS2**.5:.4f}, "
      f"{bP2**.5:.4f} nm")
print(f"fault energy = {gamma_mj:.0f} mJ/m^2 = {gamma:.4f} eV/nm^2")
print(f"core half-width = {zeta:.1f} nm")
print(f"Ms bS^2 = {cost:.3f} eV/nm, Mp bF^2 = {cost_frank:.3f} eV/nm")
for R, eF, eS, eP, fault, net in ledger:
    print(f"R = {R:.0f} nm: Frank elastic {eF:.0f} eV, Shockley {eS:.0f} eV")
    print(f"   perfect elastic (quadrature) {eP:.0f} eV")
    print(f"   fault energy removed {fault:.0f} eV, net change {net:.0f} eV")
print(f"crossover radius R0 = {R0:.1f} nm")
print(f"interstitials in loop at R0 = {atoms:.3g}")
print(f"path maximum: r = {r_top:.1f} nm, barrier = {E_top:.0f} eV")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"stress equivalent gamma/bS = "
      f"{gamma / np.sqrt(bS2) / GPA * 1000:.0f} MPa")
print(f"with {stress:.0f} GPa resolved stress: r = {r_loaded:.2f} nm, "
      f"barrier = {E_loaded:.1f} eV")
print(f"cubic Ms = {Ms_cub:.2f} GPa, R0 = {R0_cub:.1f} nm")
print(f"cubic cross term / mean Shockley term, one segment: "
      f"{cross_ratio.min():.3f} to {cross_ratio.max():.3f}")
print(f"same ratio, loop average: {abs(cross_ratio.mean()):.1e}")
print(f"R0 with moduli 10 % lower = {R0_soft:.1f} nm")
print(f"R0 for core 0.1 and 0.4 nm = {R0_core[0]:.1f}, {R0_core[1]:.1f} nm")
print(f"R0 for fault energy 50 and 70 mJ/m^2 = {R0_fault[0]:.1f}, "
      f"{R0_fault[1]:.1f} nm")
print(f"R0 if perfect loop turns to (110) = {R0_turned:.1f} nm")
print(f"surface scale (R0/2d)^3 at depth d = {depth:.0f} nm: "
      f"{(R0 / (2 * depth))**3:.3f}")
print("all assertions hold")
```

Printed output:

```
b^2/a^2 Frank, Shockley, perfect: 1/3 1/6 1/2
b^2/a^2 with two separate Shockleys: 2/3 -> 1/2
b^2/a^2 after first Shockley only: 1/2
hexagonal layers: extrinsic, one shear, two shears: [3, 5] [4, 5] []
lattice parameter a = 0.543 nm
C11, C12, C44 = 166, 64, 80 GPa
Voigt shear modulus = 68.4 GPa, Poisson ratio = 0.217
Mp = 43.67 GPa, Ms = 38.94 GPa
|b| Frank, Shockley, perfect = 0.3135, 0.2217, 0.3840 nm
fault energy = 60 mJ/m^2 = 0.3745 eV/nm^2
core half-width = 0.2 nm
Ms bS^2 = 11.942 eV/nm, Mp bF^2 = 26.790 eV/nm
R = 20 nm: Frank elastic 2139 eV, Shockley 953 eV
   perfect elastic (quadrature) 3092 eV
   fault energy removed 471 eV, net change 483 eV
R = 80 nm: Frank elastic 11526 eV, Shockley 5138 eV
   perfect elastic (quadrature) 16663 eV
   fault energy removed 7530 eV, net change -2392 eV
crossover radius R0 = 49.8 nm
interstitials in loop at R0 = 1.22e+05
path maximum: r = 26.8 nm, barrier = 526 eV
kT at 1273 K = 0.1097 eV
stress equivalent gamma/bS = 271 MPa
with 1 GPa resolved stress: r = 3.52 nm, barrier = 26.3 eV
cubic Ms = 37.50 GPa, R0 = 47.5 nm
cubic cross term / mean Shockley term, one segment: -0.187 to 0.125
same ratio, loop average: 3.6e-17
R0 with moduli 10 % lower = 43.6 nm
R0 for core 0.1 and 0.4 nm = 58.4, 40.7 nm
R0 for fault energy 50 and 70 mJ/m^2 = 62.5, 41.0 nm
R0 if perfect loop turns to (110) = 33.3 nm
surface scale (R0/2d)^3 at depth d = 100 nm: 0.015
all assertions hold
```
